\section*{Condensate fraction of a Jastrow Bose fluid: a false plateau}

The condensate fraction $n_0/n$ is the share of particles in the zero-momentum state, and $D=1-n_0/n$ is the depletion. The first calculation below is wrong: it takes a plateau in a finite simulation cell for the bulk value.

\subsection*{Model and estimator}

Place $N$ bosons in a periodic cube of side $L$ and volume $V$, at density $n=N/V$. The Jastrow wave function is $\Psi=\prod_{i<j}f(r_{ij})$, with nearest-image distances $r_{ij}$. Variational Monte Carlo samples positions from $\Psi^2$, displaces one particle by $\mathbf s$ and averages a ratio:
\begin{equation}
g_N(\mathbf s)=\left\langle\frac{\Psi(\mathbf r_1+\mathbf s,\mathbf r_2,\dots)}{\Psi(\mathbf r_1,\mathbf r_2,\dots)}\right\rangle .
\end{equation}
This is the one-body density matrix divided by $n$. The bulk fraction is
\begin{equation}
\frac{n_0}{n}=\lim_{s\to\infty}\,\lim_{N\to\infty}g_N(\mathbf s),
\label{eq:def}
\end{equation}
with $n$ and $f$ fixed in the inner limit.

Model a $^{23}$Na condensate at $n=10^{14}\,\mathrm{cm^{-3}}$ by hard spheres of assumed diameter $a=3$~nm, with an assumed correlation range $R=250$~nm:
\begin{equation}
f(r)=\begin{cases}0,& r\le a,\\[2pt] \dfrac{1-a/r}{1-a/R},& a<r<R,\\[6pt] 1,& r\ge R.\end{cases}
\end{equation}
We require $L\ge2(R+a)$ and work at lowest cluster order, keeping terms with a single correlated pair. All numbers belong to this model; the readings are noise-free values of Eq.~\eqref{eq:read} below.

\subsection*{The wrong attempt}

Take $N=16$, so that $L=543$~nm. Along a cell axis, $g_N$ falls from 1 and becomes flat at $s=L/2$. Read this as the large-displacement limit:
\begin{equation}
\frac{n_0}{n}=g_N(L/2)=99.919\,\%\qquad\text{(wrong)}.
\label{eq:wrong}
\end{equation}
The depletion would then be $0.0811\,\%$.

\subsection*{The symptom}

Repeat the reading in larger cells with the same $n$ and $f$:

\begin{center}
\begin{tabular}{ccc}
$N$ & $L$ (nm) & $1-g_N(L/2)$ (\%)\\ \hline
$16$ & $543$ & $0.0811$\\
$32$ & $684$ & $0.0899$\\
$64$ & $862$ & $0.0927$\\
$128$ & $1086$ & $0.0935$
\end{tabular}
\end{center}

The supposed bulk depletion rises with cell size, although Eq.~\eqref{eq:def} defines a number independent of the cell.

\subsection*{The faulty line}

Equation~\eqref{eq:wrong} takes neither limit of Eq.~\eqref{eq:def}. Its flatness is no evidence of convergence: $g_N$ is even and periodic, so $g_N(s)=g_N(L-s)$ along the axis, and symmetry forces a zero slope at $L/2$.

\subsection*{The mended derivation}

Write $h=1-f$ and define the cell integrals, with nearest-image distances,
\begin{equation}
H=\int_V h(\mathbf r)\,d^3r,\qquad C_L(\mathbf s)=\int_V h(\mathbf r)\,h(\mathbf r+\mathbf s)\,d^3r .
\end{equation}
The estimator is the integral of $\Psi(\mathbf r_1+\mathbf s,\dots)\Psi(\mathbf r_1,\dots)$ divided by that of $\Psi^2$. In the numerator, each of the $N-1$ partners of particle 1 brings a factor $f(\mathbf r+\mathbf s)f(\mathbf r)$, whose cell average is $1+[C_L(\mathbf s)-2H]/V$. Keeping single-pair terms gives
\begin{equation}
g_N(\mathbf s)=\frac{1+(N-1)[C_L(\mathbf s)-2H]/V+B/V}{1+(N-1)[C_L(0)-2H]/V+B/V},
\end{equation}
where $B$ collects the pairs without particle 1 and is independent of $\mathbf s$. At first order in $1/V$, both $H$ and $B$ cancel:
\begin{equation}
1-g_N(\mathbf s)=n\left(1-\frac1N\right)[C_L(0)-C_L(\mathbf s)].
\label{eq:cluster}
\end{equation}
The $1/N$ correction arises because a particle has $N-1$ partners.

Let $C(s)$ be the same overlap integral in infinite space; it vanishes for $s\ge2R$. Then $C_L$ is the sum of $C$ over the periodic images of $\mathbf s$. Taking both limits in Eq.~\eqref{eq:cluster} leaves $D=nC(0)$:
\begin{equation}
D=n\int(1-f)^2\,d^3r=4\pi n\left[\frac{a^3}{3}+\frac{a^2(R-a)}{3}\right]=8\eta\,\frac{R}{a}.
\label{eq:bulk}
\end{equation}
Here $\eta=\pi na^3/6$ is the packing fraction. For $R\to a$, $f$ becomes a step function and $D=8\eta$.

In the finite cell, $L>2R$ gives $C_L(0)=C(0)$. At the half-box point, two images lie at distance $L/2$ and the rest beyond $2R$, so $C_L=2C(L/2)$. Hence
\begin{equation}
1-g_N(L/2)=D\left(1-\frac1N\right)(1-q),\qquad q=\frac{2C(L/2)}{C(0)}.
\label{eq:read}
\end{equation}

To find the half-box correction $q$, use the distances $r$ and $r'$ from the two centres, for which $d^3r=(2\pi/s)\,rr'\,dr\,dr'$. For $R+a\le s\le2R$ the overlap region avoids both cores, so $rh(r)=a(R-r)/(R-a)$. With $x=R-r$, $y=R-r'$ and $w=2R-s$, the triangle inequality $r+r'\ge s$ becomes $x+y\le w$:
\begin{equation}
C(s)=\frac{2\pi a^2}{s(R-a)^2}\int_0^w\!dx\int_0^{w-x}\!xy\,dy=\frac{\pi a^2(2R-s)^4}{12\,s\,(R-a)^2}.
\end{equation}
Therefore
\begin{equation}
q=\frac{(4R-L)^4}{64\,LR\,(R-a)^2}\qquad\text{for }2(R+a)\le L\le4R,
\end{equation}
and $q=0$ for larger cells. The mended version of Eq.~\eqref{eq:wrong} is
\begin{equation}
\frac{n_0}{n}=1-\frac{1-g_N(L/2)}{(1-1/N)(1-q)}.
\label{eq:mend}
\end{equation}

\subsection*{Size of the error}

For $N=16$, the corrections are $1/N=6.25\,\%$ and $q=8.24\,\%$. Equation~\eqref{eq:mend} gives $n_0/n=99.906\,\%$, or $D=0.0942\,\%$, in agreement with Eq.~\eqref{eq:bulk}. The wrong attempt overstates the condensate fraction by $0.013$ percentage points and thereby misses $14.0\,\%$ of the depletion.

The half-box correction vanishes once $L\ge4R$, that is, for $N\ge64nR^3=100$. The $1/N$ correction remains: at $N=128$ the uncorrected depletion is still too low by $0.78\,\%$ of its bulk value.